# Smoluchowski's Half-Life and the Cancellation of Particle Radius: verification in Python

```python
"""Rapid Brownian coagulation of equal spheres (Smoluchowski).
Result under test: K = 8 kT/(3 mu) and t_half = 2/(K N0) = 3 mu/(4 kT N0).
K: pair kernel, contacts per volume and time = K N^2/2; N0: initial number
concentration; mu: viscosity; a: radius; D = kT/(6 pi mu a): diffusivity;
t_half: time for the total number of particles and clusters to halve.
W: factor by which forces and hydrodynamic resistance divide the kernel.
SI units inside; engineering units in the printed output.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import expm, solve_banded
from scipy.special import erfc

# ---- inputs; material values are rough typical ones for SiC in water ----
temperature = 298.15
viscosity = 0.89e-3
radius = 100e-9
solids = 1.0e-4
density_solid, density_water = 3200.0, 1000.0
hamaker = 1.0e-19
permittivity = 78.4 * const.epsilon_0
salt_molar = 1.0e-3
stir_rate = 100.0
warm_temperature, warm_viscosity = 323.15, 0.55e-3
kT = const.k * temperature

# ---- Stokes drag: verify the flow field, then integrate the traction ----
r, th, a = sp.symbols("r theta a", positive=True)
ur = sp.cos(th) * (1 - 3*a/(2*r) + a**3/(2*r**3))
ut = -sp.sin(th) * (1 - 3*a/(4*r) - a**3/(4*r**3))
pressure = -3*a*sp.cos(th)/(2*r**2)          # unit viscosity and speed


def laplacian(f):
    return (sp.diff(r**2*sp.diff(f, r), r)/r**2
            + sp.diff(sp.sin(th)*sp.diff(f, th), th)/(r**2*sp.sin(th)))


divergence = (sp.diff(r**2*ur, r)/r**2
              + sp.diff(sp.sin(th)*ut, th)/(r*sp.sin(th)))
radial_balance = (laplacian(ur) - 2*ur/r**2
                  - 2*sp.diff(ut*sp.sin(th), th)/(r**2*sp.sin(th))
                  - sp.diff(pressure, r))
polar_balance = (laplacian(ut) + 2*sp.diff(ur, th)/r**2
                 - ut/(r**2*sp.sin(th)**2) - sp.diff(pressure, th)/r)
for residual in (divergence, radial_balance, polar_balance):
    assert sp.simplify(residual) == 0
assert ur.subs(r, a) == 0 and sp.simplify(ut.subs(r, a)) == 0
normal_stress = -pressure + 2*sp.diff(ur, r)
shear_stress = r*sp.diff(ut/r, r) + sp.diff(ur, th)/r
traction = (normal_stress*sp.cos(th) - shear_stress*sp.sin(th)).subs(r, a)
drag = sp.integrate(sp.expand(sp.simplify(traction))*2*sp.pi*a**2*sp.sin(th),
                    (th, 0, sp.pi))
drag_number = float(sp.simplify(drag/a))
assert abs(drag_number - 6*np.pi) < 1e-10

# ---- Einstein relation from Langevin moments <x^2>, <x v> ----
mass_t, zeta_t, kT_t, time_t = 2.0, 3.0, 5.0, 1.0e4
moments = np.array([[0, 2, 0], [0, -zeta_t/mass_t, kT_t/mass_t], [0, 0, 0]])
mean_square = (expm(moments*time_t) @ np.array([0.0, 0.0, 1.0]))[0]
assert abs(mean_square/(2*time_t)/(kT_t/zeta_t) - 1) < 1e-3

# ---- two walkers, each with D = 1/2: contact probability needs D1 + D2 ----
rng = np.random.default_rng(7)
pairs, steps, start = 40000, 200, 1.5
dt = 1.0/steps
first = np.zeros((pairs, 3))
second = np.zeros((pairs, 3))
second[:, 0] = start
met = np.zeros(pairs, bool)
old_gap = np.full(pairs, start - 1.0)
for _ in range(steps):
    first += np.sqrt(dt)*rng.standard_normal((pairs, 3))
    second += np.sqrt(dt)*rng.standard_normal((pairs, 3))
    new_gap = np.sqrt(((first - second)**2).sum(axis=1)) - 1.0
    # chance that the path touched the sphere between two recorded positions
    touch = np.exp(-np.maximum(old_gap, 0)*np.maximum(new_gap, 0)/dt)
    met |= rng.random(pairs) < touch
    old_gap = new_gap
walk_probability = met.mean()
theory_probability = erfc((start - 1)/2.0)/start
# statistical error is about 0.0025
assert abs(walk_probability - theory_probability) < 0.012

# ---- diffusion to an absorbing sphere, R = D_rel = 1, finite volumes ----
dr, cells, dt, t_end = 0.02, 2500, 0.01, 25.0
faces = 1 + dr*np.arange(cells + 1)
volumes = np.diff(faces**3)/3
link = faces[1:-1]**2/dr
wall = 2/dr
diagonal = volumes/dt
diagonal[:-1] += link
diagonal[1:] += link
diagonal[0] += wall
bands = np.zeros((3, cells))
bands[0, 1:], bands[1], bands[2, :-1] = -link, diagonal, -link
conc = np.ones(cells)
for _ in range(int(round(t_end/dt))):
    conc = solve_banded((1, 1), bands, volumes/dt*conc)
flux_ratio = wall*conc[0]                    # in units of 4 pi R D_rel N
flux_theory = 1 + 1/np.sqrt(np.pi*t_end)
assert abs(flux_ratio/flux_theory - 1) < 2e-3


# ---- kernel from target size and relative diffusivity ----
def kernel(a1, a2, temp=temperature, visc=viscosity):
    d1 = const.k*temp/(drag_number*visc*a1)
    d2 = const.k*temp/(drag_number*visc*a2)
    return 4*np.pi*(a1 + a2)*(d1 + d2)


K = kernel(radius, radius)
for test_radius in (10e-9, 50e-9, 200e-9, 1e-6):
    assert abs(kernel(test_radius, test_radius)/(8*kT/(3*viscosity)) - 1) < 1e-9
for ratio in (0.2, 0.5, 0.9, 1.1, 2.0, 5.0):
    assert kernel(radius, ratio*radius) > K

# ---- pair counting: waiting times summed until half the particles remain ----
count = 1000
m = np.arange(count//2 + 1, count + 1)
waiting = np.sum(1/(m*(m - 1)/2.0))          # unit kernel and volume
assert abs(waiting*count - 2) < 1e-9

# ---- population balance; time in 1/(K N0), numbers in N0 ----
largest = 80
size = np.arange(1, largest + 1)
pair_size = (size[:, None] + size[None, :]).ravel()


def balance(relative_kernel, t_stop=3.0):
    def rates(t, n):
        events = relative_kernel*np.outer(n, n)
        gain = 0.5*np.bincount(pair_size, weights=events.ravel())
        return gain[1:largest + 1] - events.sum(axis=1)

    def halved(t, n):
        return n.sum() - 0.5
    begin = np.zeros(largest)
    begin[0] = 1.0
    sol = solve_ivp(rates, (0, t_stop), begin, events=halved,
                    rtol=1e-9, atol=1e-13)
    at_half = sol.y_events[0][0]
    assert abs(at_half @ size - 1) < 1e-6    # solids are conserved
    return sol.t_events[0][0], at_half, sol.y[:, -1]


half_constant, half_sizes, late_sizes = balance(np.ones((largest, largest)))
assert abs(half_constant - 2) < 1e-5
s = 3.0/2.0
assert np.max(np.abs(late_sizes - s**(size - 1.0)/(1 + s)**(size + 1.0))) < 1e-6


def cluster_kernel(dimension):
    q = size**(1.0/dimension)
    return (q[:, None] + q)*(1/q[:, None] + 1/q)/4


half_compact = balance(cluster_kernel(3.0))[0]
half_fractal = balance(cluster_kernel(1.8))[0]
assert half_fractal < half_compact < half_constant

# ---- main example ----
N0 = solids/(4*np.pi*radius**3/3)
D = kT/(drag_number*viscosity*radius)
t_half = half_constant/(K*N0)
assert abs(t_half/(3*viscosity/(4*kT*N0)) - 1) < 1e-5
assert abs(t_half/(np.pi*viscosity*radius**3/(kT*solids)) - 1) < 1e-5


# ---- resistance of two equal spheres approaching, relative to far apart ----
def resistance(gap_ratio):
    al = np.arccosh(1 + gap_ratio/2)
    n = np.arange(1, int(40/al) + 12)
    k = 2*n + 1.0
    top = 4*np.cosh(k*al/2)**2 + k**2*np.sinh(al)**2
    bottom = 2*np.sinh(k*al) - k*np.sinh(2*al)
    weight = n*(n + 1.0)/((2*n - 1.0)*(2*n + 3.0))
    return 4/3*np.sinh(al)*np.sum(weight*(top/bottom - 1))


assert abs(resistance(1e-4)*2e-4 - 1) < 5e-3             # thin-film limit
far = 0.1                                                # radius/distance
assert abs(1/resistance(1/far - 2)
           - (1 - 1.5*far + far**3 - 3.75*far**4)) < 5e-5


# ---- van der Waals energy of equal spheres; x = 2a/(centre distance) ----
def attraction(x):
    return -hamaker/(6*kT)*(x**2/(2*(1 - x**2)) + x**2/2 + np.log1p(-x**2))


nodes, weights = np.polynomial.legendre.leggauss(60)
rad, wrad = (nodes + 1)/2, weights/2
centre = 3.0                                 # distance in radii
rho2 = centre**2 + rad[:, None]**2 + 2*centre*rad[:, None]*nodes[None, :]
volume_sum = np.sum(2*np.pi*wrad[:, None]*weights*rad[:, None]**2
                    * 4*np.pi/3/(rho2 - 1)**3)
assert abs(-hamaker/(np.pi**2*kT)*volume_sum/attraction(2/centre) - 1) < 1e-6

debye = np.sqrt(permittivity*kT/(2*const.e**2*const.N_A*1000*salt_molar))


def slowing(rad_a, surface_potential=0.0):
    """W by quadrature over the gap, on one fixed grid of gaps in metres."""
    gaps = np.geomspace(0.3e-9, 1e-3, 3000)
    dist = 2*rad_a + gaps
    energy = attraction(2*rad_a/dist)
    energy = energy + (2*np.pi*permittivity*rad_a*surface_potential**2/kT
                       * np.log1p(np.exp(-gaps/debye)))
    beta = np.array([resistance(g/rad_a) for g in gaps])
    body = trapezoid(2*rad_a/dist**2*beta*np.exp(energy)*gaps, np.log(gaps))
    return body + 2*rad_a/dist[-1]


W0 = slowing(radius)
W0_small, W0_large = slowing(50e-9), slowing(200e-9)
assert abs(W0_small/W0_large - 1) < 1e-3     # radius cancels only while retardation is left out


# direct integration of the steady flux equation outward from a gap of 0.02 a
def flux_equation(x, n):
    slope = -hamaker/(6*kT)*x*(x**2/(1 - x**2))**2
    return [-resistance(2/x - 2) - n[0]*slope]


x_end = 1e-4
outward = solve_ivp(flux_equation, (2/2.02, x_end), [0.0], method="LSODA",
                    rtol=1e-7, atol=1e-10)
assert outward.success
assert abs((outward.y[0, -1] + x_end)/W0 - 1) < 2e-3

W10 = slowing(radius, 0.010)
W30 = slowing(radius, 0.030)
W30_small, W30_large = slowing(50e-9, 0.030), slowing(200e-9, 0.030)
assert W30_large > 2*W30_small               # a second length spoils it

# ---- other neglected effects ----
b = 2*radius/np.sqrt(np.pi*2*D)
t_transient = (np.sqrt(b**2 + t_half) - b)**2
polar = (np.arange(800) + 0.5)*np.pi/800
azimuth = (np.arange(800) + 0.5)*2*np.pi/800
inflow = 0.5*np.sum(np.sin(polar)**3)*np.sum(np.abs(
    np.sin(azimuth)*np.cos(azimuth)))*(np.pi/800)*(2*np.pi/800)
assert abs(inflow - 4/3) < 1e-4
shear_ratio = 4/3*stir_rate*(2*radius)**3/K
equal_shear = stir_rate/shear_ratio
settle = (2*(density_solid - density_water)*const.g*radius**2
          / (9*viscosity))
double_radius = 2**(1/3)*radius
settle_ratio = (np.pi*(radius + double_radius)**2*settle*(2**(2/3) - 1)
                / kernel(radius, double_radius))
mass = density_solid*4*np.pi*radius**3/3
relax = mass/(drag_number*viscosity*radius)
free_path = np.sqrt(kT/mass)*relax
t_warm = 2/(kernel(radius, radius, warm_temperature, warm_viscosity)*N0)

# ---- output ----
print(f"temperature                          {temperature:.2f} K")
print(f"viscosity (rough)                    {viscosity*1e3:.2f} mPa s")
print(f"particle radius                      {radius*1e9:.0f} nm")
print(f"solids volume fraction               {solids:.1e}")
print(f"SiC density (rough)                  {density_solid/1e3:.1f} g/cm3")
print(f"water density (rough)                {density_water/1e3:.1f} g/cm3")
print(f"Hamaker constant (rough)             {hamaker*1e21:.0f} zJ")
print(f"relative permittivity (rough)        {permittivity/const.epsilon_0:.1f}")
print(f"thermal energy kT                    {kT*1e21:.4f} zJ")
print(f"drag/(mu a U), integrated            {drag_number:.5f}")
print(f"diffusivity D                        {D*1e12:.4f} um2/s")
print(f"kernel K                             {K*1e6:.4e} cm3/s")
print(f"number concentration N0              {N0*1e-6:.4e} cm-3")
print(f"HALF-LIFE t_half                     {t_half:.3f} s")
print(f"HALF-LIFE t_half, converted          {t_half/60:.4f} min")
print(f"singlets left at t_half              {half_sizes[0]:.4f} N0")
for ra in (50e-9, 100e-9, 200e-9):
    Ka = kernel(ra, ra)
    Na = solids/(4*np.pi*ra**3/3)
    print(f"a={ra*1e9:.0f} nm: K={Ka*1e6:.4e} cm3/s; t_half at same N0 "
          f"{2/(Ka*N0):.3f} s, at same solids {2/(Ka*Na):.3f} s")
print(f"walkers: contact probability         {walk_probability:.4f}")
print(f"theory: contact probability          {theory_probability:.4f}")
print(f"diffusion grid: flux/steady flux     {flux_ratio:.4f}")
print(f"theory: flux/steady flux             {flux_theory:.4f}")
print(f"half-life with initial transient     {t_transient:.3f} s")
print(f"half-life ratio, compact clusters    {half_compact/2:.4f}")
print(f"half-life ratio, fractal dim. 1.8    {half_fractal/2:.4f}")
print(f"kernel ratio for radii 2:1           {kernel(radius, 2*radius)/K:.4f}")
print(f"W, attraction and resistance         {W0:.4f}")
print(f"same W for a=50 nm                   {W0_small:.4f}")
print(f"same W for a=200 nm                  {W0_large:.4f}")
print(f"half-life times W                    {t_half*W0:.3f} s")
print(f"salt concentration                   {salt_molar*1e3:.1f} mmol/L")
print(f"Debye length                         {debye*1e9:.2f} nm")
print(f"W at 10 mV residual potential        {W10:.4f}")
print(f"W at 30 mV residual potential        {W30:.3e}")
print(f"W at 30 mV, a=50 nm                  {W30_small:.3e}")
print(f"W at 30 mV, a=200 nm                 {W30_large:.3e}")
print(f"stirring shear rate                  {stir_rate:.0f} 1/s")
print(f"shear kernel/K at that rate          {shear_ratio:.4f}")
print(f"shear rate for equal kernels         {equal_shear:.0f} 1/s")
print(f"settling speed                       {settle*1e9:.1f} nm/s")
print(f"settling/Brownian, singlet-doublet   {settle_ratio:.2e}")
print(f"velocity relaxation time             {relax*1e9:.2f} ns")
print(f"ballistic path                       {free_path*1e9:.3f} nm")
print(f"warm bath temperature                {warm_temperature:.2f} K")
print(f"warm bath viscosity (rough)          {warm_viscosity*1e3:.2f} mPa s")
print(f"half-life in warm bath               {t_warm:.3f} s")
print("done: every assertion held")
```

Output:

```
temperature                          298.15 K
viscosity (rough)                    0.89 mPa s
particle radius                      100 nm
solids volume fraction               1.0e-04
SiC density (rough)                  3.2 g/cm3
water density (rough)                1.0 g/cm3
Hamaker constant (rough)             100 zJ
relative permittivity (rough)        78.4
thermal energy kT                    4.1164 zJ
drag/(mu a U), integrated            18.84956
diffusivity D                        2.4537 um2/s
kernel K                             1.2334e-11 cm3/s
number concentration N0              2.3873e+10 cm-3
HALF-LIFE t_half                     6.792 s
HALF-LIFE t_half, converted          0.1132 min
singlets left at t_half              0.2500 N0
a=50 nm: K=1.2334e-11 cm3/s; t_half at same N0 6.792 s, at same solids 0.849 s
a=100 nm: K=1.2334e-11 cm3/s; t_half at same N0 6.792 s, at same solids 6.792 s
a=200 nm: K=1.2334e-11 cm3/s; t_half at same N0 6.792 s, at same solids 54.339 s
walkers: contact probability         0.4818
theory: contact probability          0.4824
diffusion grid: flux/steady flux     1.1128
theory: flux/steady flux             1.1128
half-life with initial transient     6.532 s
half-life ratio, compact clusters    0.9897
half-life ratio, fractal dim. 1.8    0.9712
kernel ratio for radii 2:1           1.1250
W, attraction and resistance         1.1968
same W for a=50 nm                   1.1968
same W for a=200 nm                  1.1968
half-life times W                    8.129 s
salt concentration                   1.0 mmol/L
Debye length                         9.61 nm
W at 10 mV residual potential        1.2232
W at 30 mV residual potential        1.190e+07
W at 30 mV, a=50 nm                  1.847e+04
W at 30 mV, a=200 nm                 9.388e+11
stirring shear rate                  100 1/s
shear kernel/K at that rate          0.0865
shear rate for equal kernels         1156 1/s
settling speed                       53.9 nm/s
settling/Brownian, singlet-doublet   4.06e-04
velocity relaxation time             7.99 ns
ballistic path                       0.140 nm
warm bath temperature                323.15 K
warm bath viscosity (rough)          0.55 mPa s
half-life in warm bath               3.873 s
done: every assertion held
```
